# Artificial displacement field from unequal interface dipoles in periodic Si/SiO2 superlattices

## What goes wrong

A band offset between silicon and its oxide can be computed in a cell that holds one layer of each and repeats periodically. Such a cell has two interfaces. If their atomic structures differ, so in general do their dipoles, and the potential rise on entering the oxide is not undone on leaving it. Yet the potential must return to its starting value after one period. The cell meets this demand by tilting the potential inside both layers.

Someone who ignores the tilt and compares the potential at the centre of the silicon with that at the centre of the oxide gets a definite offset that belongs to neither interface. Thickening both layers weakens the field but does not repair the offset. To recover the two true offsets one needs the size of the field and the way it divides between the layers.

Whether the field is an artefact depends on what the cell represents. The field is the correct response of a superlattice whose mean electric field is zero. It is an artefact when the cell stands in for isolated interfaces, or for a stack with zero displacement field.

## Simplest case: one medium, one uncompensated step

Let $z$ run along the stacking direction. Let $V(z)$ be the electrostatic potential averaged over the plane and over the atomic oscillations along $z$, and let $E=-dV/dz$. The medium has relative permittivity $\varepsilon$ and period $L$. Once per period a thin dipole layer raises $V$ by $\delta$.

Gauss's law for the displacement field is $dD/dz=\rho_{\rm free}$. Without free charge $D$ is uniform, so $E=D/(\varepsilon_0\varepsilon)$ is the same everywhere outside the dipole layer. Over one period the potential rises by $\delta$ at the step and falls by $EL$ elsewhere. Periodicity requires

$$
\delta-EL=0,\qquad E=\frac{\delta}{L},\qquad D=\frac{\varepsilon_0\varepsilon\,\delta}{L}.
$$

The field is fixed by the step and the period, while $D$ also depends on how easily the medium polarizes. A positive $\delta$ gives a field along $+z$, because the potential must come down again after the step.

## Two layers with different permittivities

Silicon now has thickness $a$ and permittivity $\varepsilon_s$; the oxide has $b$ and $\varepsilon_o$; and $L=a+b$. Going along $+z$, interface 1 leads from silicon to oxide and interface 2 from oxide back to silicon. Both steps are counted in the same sense: $\Delta_1$ and $\Delta_2$ are the rises of $V$ from silicon to oxide. The path along $+z$ crosses interface 2 the other way and meets the rise $-\Delta_2$. The part that fails to cancel is

$$
\delta=\Delta_1-\Delta_2 .
$$

Each step is defined at $D=0$. This matters because an interface also polarizes in a field, and that response should not be counted in its built-in dipole.

Four assumptions enter:

- There is no free or fixed charge, at the interfaces or inside the layers.
- Neither bulk material has a polarization of its own at zero field.
- The response to $D$ is linear.
- Each layer has an interior that behaves like bulk.

Dipole layers leave $D$ continuous, so one value serves the whole period:

$$
E_s=\frac{D}{\varepsilon_0\varepsilon_s},\qquad
E_o=\frac{D}{\varepsilon_0\varepsilon_o}.
$$

The rises over one period add to zero:

$$
-E_s a+\Delta_1-E_o b-\Delta_2=0 .
$$

Moving the field terms to the right gives $\delta=E_s a+E_o b$. Inserting the fields,

$$
\delta=\frac{D}{\varepsilon_0}\left(\frac{a}{\varepsilon_s}+\frac{b}{\varepsilon_o}\right),
$$

and therefore

$$
\boxed{D=\frac{\varepsilon_0\,\delta}{a/\varepsilon_s+b/\varepsilon_o}} .
$$

The layers act as capacitors in series with the voltage $\delta$ across them. Their shares of the drop are in the ratio $E_s a:E_o b=(a/\varepsilon_s):(b/\varepsilon_o)$.

**Limits.** For $\varepsilon_s=\varepsilon_o=\varepsilon$ the denominator is $L/\varepsilon$ and the first case returns. For $b/\varepsilon_o\gg a/\varepsilon_s$ the oxide takes nearly the whole drop and $D\approx\varepsilon_0\varepsilon_o\delta/b$. If the oxide is replaced by vacuum, $\varepsilon_o=1$, the formula describes a periodically repeated slab whose two surfaces have different dipoles: $D=\varepsilon_0\delta/(b+a/\varepsilon_s)$.

**A check through the polarization.** The mean field is zero, so $D$ must equal the mean polarization, and the dipole per area in one period must be $DL$. The steps contribute $\varepsilon_0\delta$. The layers contribute $(D-\varepsilon_0E_s)a+(D-\varepsilon_0E_o)b$. The sum is

$$
\varepsilon_0\delta+D(a+b)-\varepsilon_0(E_sa+E_ob)=DL,
$$

since the first and last terms cancel by the loop condition. The induced polarization of the layers is thus already contained in the result.

## Interfaces that have a thickness

A real interface is not a plane at which one permittivity stops and another starts. In linear response the averaged field near interface 1 can be written

$$
E(z)=E^{(0)}(z)+\frac{D}{\varepsilon_0}\,\eta(z).
$$

Here $E^{(0)}$ is the field at $D=0$, which vanishes in the layer interiors, and $\eta(z)$ tends to $1/\varepsilon_s$ on the silicon side and to $1/\varepsilon_o$ on the oxide side. The step is $\Delta_1=-\int E^{(0)}dz$. The departure of $\eta$ from a sharp profile defines a length,

$$
\lambda_1=\int\left[\eta(z)-\eta_{\rm sharp}(z)\right]dz ,
$$

and $\lambda_2$ is defined likewise at interface 2. These lengths depend on where the dividing planes are drawn, as $a$ and $b$ do. Each interface now adds a fall $D\lambda_i/\varepsilon_0$ on the path along $+z$, and the loop condition becomes

$$
-E_sa+\Delta_1-E_ob-\Delta_2-\frac{D}{\varepsilon_0}(\lambda_1+\lambda_2)=0 .
$$

With $S=a/\varepsilon_s+b/\varepsilon_o$ this gives

$$
D=\frac{\varepsilon_0\,\delta}{S+\lambda_1+\lambda_2}.
$$

Dividing the sharp result $\varepsilon_0\delta/S$ by this one shows that the sharp formula is in error by the fraction $(\lambda_1+\lambda_2)/S$ of the true $D$. The error halves when both layers are doubled and the interfaces are left alone.

**Test on a microscopic model.** A chain of polarizable Gaussian dipole sheets has no permittivity among its inputs. Each sheet responds to the total field averaged over its own profile, which includes the field of the sheet itself, and one sheet at each interface carries a built-in dipole. Take the sheet spacing as the unit of length and set $\varepsilon_0=1$. The polarizabilities are chosen to mimic silicon and oxide, and uniform slabs of the two kinds of sheet then show permittivities 11.703 and 3.903. The model is linear and free of charge by construction, so it tests the bookkeeping of steps and excess lengths, not whether a real interface obeys the assumptions. Separate calculations on isolated interfaces give $\Delta_1=0.66757$, $\Delta_2=0.28363$, $\lambda_1=-0.00395$ and $\lambda_2=0.06600$. The lengths differ because interface 2 contains one sheet of a different polarizability.

For a periodic cell of 20 + 20 sheets these values predict

$$
D=\frac{0.66757-0.28363}{20/11.703+20/3.903-0.00395+0.06600}=0.0557 .
$$

The direct periodic solution gives 0.055685, in agreement with the formula to all printed digits. The same agreement holds for 40 + 20, 20 + 40 and 40 + 40 sheets. The sharp formula is wrong by 0.91 % for 20 + 20 sheets and by 0.45 % for 40 + 40, which confirms the halving.

## What the centre-to-centre offset measures

Go from the centre of the silicon through interface 1 to the centre of the oxide. The path crosses half of each layer:

$$
V_o-V_s=\Delta_1-\frac{D}{\varepsilon_0}\left(\frac{a}{2\varepsilon_s}+\frac{b}{2\varepsilon_o}+\lambda_1\right).
$$

The first two terms in the bracket are $S/2$. From the result for $D$, $DS/\varepsilon_0=\delta-D(\lambda_1+\lambda_2)/\varepsilon_0$. Hence

$$
V_o-V_s=\Delta_1-\frac{\delta}{2}+\frac{D}{2\varepsilon_0}(\lambda_1+\lambda_2)-\frac{D}{\varepsilon_0}\lambda_1 .
$$

Since $\Delta_1-\delta/2=(\Delta_1+\Delta_2)/2$,

$$
V_o-V_s=\frac{\Delta_1+\Delta_2}{2}+\frac{D}{2\varepsilon_0}(\lambda_2-\lambda_1).
$$

If the two interfaces have equal excess lengths, the centres report the mean of the two steps. Thicknesses and permittivities drop out. Interface 1 is then underestimated by $\delta/2$ and interface 2 overestimated by the same amount, for $\delta>0$.

This explains why larger cells do not help. Multiply $a$ and $b$ by a common factor at fixed $\delta$, with sharp interfaces. $D$ and both fields fall by that factor, but the drops $E_sa$ and $E_ob$ stay the same, and so does the misreading. A field too weak to notice in a thick layer still adds up to the same voltage.

The repair is to fit a straight line to the averaged potential in the interior of each layer and to extend both lines to each interface. For sharp interfaces this adds back $E_sa/2+E_ob/2=\delta/2$ at interface 1 and removes it at interface 2. For interfaces with excess lengths the extended lines give $\Delta_1-D\lambda_1/\varepsilon_0$ and $\Delta_2+D\lambda_2/\varepsilon_0$. The remaining error shrinks with $D$ as the layers are thickened.

## Allowing a mean field

Suppose that the calculation permits a mean field $\bar E$, so that the potential changes by $-\bar EL$ per period instead of returning to its value. The right side of the loop condition becomes $-\bar EL$:

$$
\delta-\frac{D}{\varepsilon_0}(S+\lambda_1+\lambda_2)=-\bar EL,
\qquad
D=\frac{\varepsilon_0(\delta+\bar EL)}{S+\lambda_1+\lambda_2}.
$$

For $\bar E=0$ the earlier result returns. For $\bar E=-\delta/L$ one finds $D=0$: both layers become flat and each interface shows its own step. In the chain of sheets, imposing this mean field removed $D$ and the interior fields in all four cells, to numerical accuracy.

The flat layers have a price. The potential now climbs by $\delta$ every period, like a staircase. In a stack of many periods the accumulated rise eventually exceeds the silicon gap, and electrons can then lower their energy by moving between distant silicon layers. The state with $D=0$ therefore suits the study of single interfaces, but it is not the equilibrium state of an arbitrarily long stack.

## Numbers for a thin Si/SiO2 cell

Take 2.0 nm of silicon and 1.5 nm of oxide, with rough static permittivities 11.7 and 3.9. An electron has the potential energy $-eV$, so a rise of $V$ into the oxide lowers the oxide bands. The valence-band offset, silicon edge minus oxide edge, is $e\Delta_i$ plus a difference of bulk terms common to both interfaces. That difference cancels in $\delta$. With chosen offsets of 4.50 and 4.20 eV,

$$
\delta=4.50-4.20=0.30\ {\rm V}.
$$

The series sum is

$$
S=\frac{2.0}{11.7}+\frac{1.5}{3.9}=0.1709+0.3846=0.5556\ {\rm nm},
$$

so that

$$
\frac{D}{\varepsilon_0}=\frac{0.30\ {\rm V}}{0.5556\ {\rm nm}}=0.540\ {\rm V/nm}=5.40\ {\rm MV/cm}.
$$

Multiplication by $\varepsilon_0$ gives $D=0.478\ \mu{\rm C/cm^2}$, or $3.0\times10^{12}$ elementary charges per cm². The layer fields are

$$
E_s=\frac{5.40}{11.7}=0.46\ {\rm MV/cm},\qquad
E_o=\frac{5.40}{3.9}=1.38\ {\rm MV/cm}.
$$

The silicon drops 0.092 V and the oxide 0.208 V, together 0.30 V. A finite-volume solution of Poisson's equation for this cell also gives 5.400 MV/cm for $D/\varepsilon_0$.

The same solution gives a centre-to-centre offset of 4.35 eV, the mean of 4.50 and 4.20, so each interface is misread by 0.15 eV. Doubling both layers lowers $D/\varepsilon_0$ to 2.70 MV/cm but leaves the oxide drop at 0.208 V. A mean field of $-0.30\ {\rm V}/3.5\ {\rm nm}=-0.857$ MV/cm would make $D$ vanish. The staircase would then rise by 1.2 V in four periods, more than the rough silicon gap of 1.12 eV allows if confinement is ignored.

## When the insulating state fails

The tilt raises the silicon valence edge at one side of the layer and lowers the conduction edge at the other. If confinement is ignored, the gap left between them is

$$
E_g-eE_sa=1.12-0.092=1.03\ {\rm eV}.
$$

It closes when $E_sa=E_g/e$. Since $E_sa=\delta\,(a/\varepsilon_s)/S$, this happens at

$$
\delta_c=\frac{E_g}{e}\,\frac{S}{a/\varepsilon_s}
=1.12\ {\rm V}\times\frac{0.5556}{0.1709}=3.64\ {\rm V}.
$$

In this estimate with bulk band edges, electrons move across the silicon layer beyond $\delta_c$, $D$ is no longer uniform, and the formula loses its premise. The example is far from this limit. An electronic-structure method that underestimates the gap lowers $\delta_c$ in proportion, if the permittivities are held fixed. Confinement acts the other way: in a flat layer, hard walls would raise the electron and hole levels by 0.10 and 0.34 eV for masses of 0.92 and 0.28 along the stacking direction. Confined electrons and holes also spread over the whole layer instead of sitting at opposite sides, so the tilt narrows their gap only in second order: in a single-band estimate with hard walls the gap of 1.56 eV loses about 1 meV at $\delta=0.30$ V and is still about 1.4 eV at $\delta=3.64$ V. For so thin a layer $\delta_c$ therefore lies far below the closing of the silicon gap; the bulk-edge estimate is meant for layers thick enough that confinement is small. The oxide may set a limit earlier: its field would reach 10 MV/cm, a rough breakdown field for thick films, at $\delta\approx2.2$ V. For a 1.5 nm layer that figure is only a guide, since the drop of 1.5 V is far below the oxide gap.

At 300 K, with bulk band densities and no confinement, using the reduced gap of 1.03 eV throughout the layer gives an upper bound of about $10^4$ thermal electrons per cm² in the silicon layer, some $4\times10^{-9}$ of $D/e$. The local gap is 1.12 eV everywhere, and integrating the densities over the tilted layer gives about $3.5\times10^3$ electrons per cm² and as many holes, or $1\times10^{-9}$ of $D/e$. Confinement widens the gap and lowers this number further, so the carriers do not screen the field. The tunnelling factor through the oxide, estimated for a flat barrier of 3.28 eV and a rough oxide mass of 0.5, is about $3\times10^{-9}$ (a mass of 0.4 would give $2\times10^{-8}$), and with $\bar E=0$ equivalent silicon layers lie at the same potential, so no net transfer is driven. The oxide field is 0.14 of a rough breakdown field of 10 MV/cm. The silicon field is 1.5 times a rough bulk breakdown field of 0.3 MV/cm. That bulk figure does not carry over, because a drop of 0.092 V cannot give a carrier the energy of the gap, which impact ionization requires.

## Which permittivity, and how sure is the number

The permittivity must match what the calculation lets move. With relaxed ions it is the static value; with frozen ions it is the electronic one. Replacing 3.9 by a rough electronic value of 2.2 for the oxide, at fixed $\delta$ and with silicon unchanged, lowers $D/\varepsilon_0$ to 3.52 MV/cm, or by 35 %. This is the largest of the corrections estimated here.

The next concerns the interface. Let a transition layer of thickness $t$ and permittivity $\varepsilon_t$ replace $t/2$ of each material. Its excess length is

$$
\lambda=\frac{t}{\varepsilon_t}-\frac{t}{2\varepsilon_s}-\frac{t}{2\varepsilon_o}.
$$

For $t=0.5$ nm at both interfaces, $D$ changes by $-13$ % if $\varepsilon_t=3.9$, by $+0.8$ % if $\varepsilon_t=6.0$, and by $+18$ % if $\varepsilon_t=11.7$. The small middle value reflects a near cancellation in $\lambda$ and does not mean that the interface is harmless. Lowering the silicon permittivity to 9.0, a rough allowance for a thin film, changes $D$ by $-8.5$ %. For relaxed ions and the chosen $\delta$, $D$ is thus about $0.5\ \mu{\rm C/cm^2}$, and the interface and thin-film estimates above shift it by up to about 20 % either way. Since $D$ is proportional to $\delta$, a change of 0.1 eV in one of the two offsets would alter it by a third.

Set beside real structures, a 1.5 nm oxide belongs to the range of very thin gate oxides, and offsets a little above 4 eV have the right rough size for this interface. The difference of 0.30 eV is a choice, not a property of the material. A real gate stack is not periodic: doping, contacts and bias set its field, so the value of $D$ found here should not be carried over to it. Real interfaces also hold charge. A rough density of $10^{11}$ elementary charges per cm², at the upper end for a good thermal oxide, makes $D$ jump by about 3 % of the value found here. A poor interface with $10^{12}$ per cm² would make it jump by about a third, and the charge must then be entered in Gauss's law from the start.

The numerical output below lists the main values used here.

## Computed results

```
MICROSCOPIC TEST (eps0 = 1, sheet spacing = 1)
emergent permittivities, Si-like and oxide-like: 11.703, 3.903
isolated steps 1 and 2: 0.66757, 0.28363
interface excess lengths 1 and 2: -0.00395, 0.06600
20 + 20 sheets: D computed 0.055685, formula 0.055685, sharp-formula error 0.91 %
40 + 20 sheets: D computed 0.044624, formula 0.044624, sharp-formula error 0.73 %
20 + 40 sheets: D computed 0.031945, formula 0.031945, sharp-formula error 0.52 %
40 + 40 sheets: D computed 0.027968, formula 0.027968, sharp-formula error 0.45 %
WORKED EXAMPLE
thickness of Si and SiO2: 2.0, 1.5 nm
static permittivity of Si and SiO2 (rough): 11.7, 3.9
chosen valence-band offsets 1 and 2: 4.50, 4.20 eV
step difference delta: 0.300 V
a/eps_s, b/eps_o, sum: 0.1709, 0.3846, 0.5556 nm
D/eps0: 5.400 MV/cm
D: 0.4781 uC/cm2
D/e: 2.984e+12 elementary charges per cm2
field in Si and in SiO2: 0.4615, 1.3846 MV/cm
voltage drop in Si and in SiO2: 0.0923, 0.2077 V
Poisson solution, D/eps0: 5.400 MV/cm
Poisson solution, centre-to-centre offset: 4.3500 eV
misreading of each interface, in size: 0.150 eV
mean field that makes D zero: -0.8571 MV/cm
both layers doubled: D/eps0 2.700 MV/cm, SiO2 drop 0.2077 V
Si gap (rough) and gap left after the tilt: 1.12, 1.028 eV
delta at which the Si gap closes: 3.64 V
NEGLECTED EFFECTS
frozen oxide ions (permittivity 2.2): D/eps0 3.518 MV/cm, change -34.9 %
0.5 nm transition layers of permittivity 3.9: change of D -13.3 %
0.5 nm transition layers of permittivity 6.0: change of D 0.8 %
0.5 nm transition layers of permittivity 11.7: change of D 18.2 %
thin-film Si permittivity 9.0: change of D -8.5 %
hard-wall confinement, electron (mass 0.92) and hole (mass 0.28): 0.102, 0.336 eV
thermal carriers in the Si layer at 300 K: 1.3e+04 per cm2
thermal carriers relative to D/e: 4.3e-09
oxide barrier for electrons: 3.28 eV (oxide gap 8.9 eV, rough)
tunnelling factor through the oxide (mass 0.5): 2.8e-09
SiO2 field / rough breakdown field of 10 MV/cm: 0.14
Si field / rough bulk breakdown field of 0.3 MV/cm: 1.54
```
